# Transport and quantum lifetimes for strongly screened remote dopants

In a weak magnetic field the Landau levels of a modulation-doped heterostructure have a width of order \(\hbar/\tau\), and to compute it one must decide which lifetime \(\tau\) to put in. The one that comes most easily to hand is the transport lifetime \(\tau_t\), obtained from the mobility through \(\mu=e\tau_t/m\). The broadening, however, is governed by the quantum lifetime \(\tau_q\), the mean time between scattering events of any kind. When remote dopants dominate the scattering, the two can differ by a factor of a hundred, and for strong screening and a wide spacer that factor takes a simple form,

\[
\frac{\tau_t}{\tau_q}\to(2k_Fd)^2 ,
\]

where \(k_F\) is the Fermi wave vector and \(d\) the distance from the dopants to the electrons.

The model is a degenerate electron gas in the plane \(z=0\), of zero thickness, with one isotropic parabolic band of mass \(m\), spin degeneracy two and one valley. The temperature is zero. In the plane \(z=d\) lie \(N\) dopants per unit area, each of charge \(e\), at random positions. The permittivity \(\varepsilon\) is the same everywhere.

The first quantity needed is the potential that one dopant produces among the electrons. Let \(\phi(q,z)\) be the Fourier component of the electrostatic potential at in-plane wave vector \(q\). Away from charges, Poisson's equation reads \(\phi''-q^2\phi=0\), so a charged sheet at \(z_0\) gives \(\phi=A\exp(-q|z-z_0|)\). The slope jumps by \(-2qA\) across the sheet. For a sheet charge \(\sigma\) this jump must equal \(-\sigma/\varepsilon\), whence \(A=\sigma/(2\varepsilon q)\).

The electrons respond to the potential. Their potential energy is \(-e\phi\), so in linear response their density changes by \(+e\Pi\phi\) and their charge by \(-e^2\Pi\phi\), where \(\Pi(q)\) is the static response. Adding the potentials of the dopant and of the induced charge at \(z=0\) gives

\[
\phi(q,0)=\frac{e}{2\varepsilon q}e^{-qd}-\frac{e^2\Pi}{2\varepsilon q}\phi(q,0).
\]

Multiply by \(q\) and collect the terms in \(\phi\). The magnitude of the electron's potential energy is then

\[
V(q)=\frac{e^2e^{-qd}}{2\varepsilon(q+q_s)},\qquad q_s=\frac{e^2\Pi}{2\varepsilon}.
\]

The overall sign is immaterial, since the rates contain \(V^2\).

For \(q_s\) to be one number, \(\Pi\) must not depend on \(q\) in the range that scattering uses. First-order perturbation theory for both spins gives

\[
\Pi(q)=2\int\!\frac{d^2k}{(2\pi)^2}\,\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf q}}{E_{\mathbf k+\mathbf q}-E_{\mathbf k}} ,
\]

with \(f\) the occupation and \(E_k=\hbar^2k^2/2m\). In the second term substitute \(\mathbf k\to-\mathbf k-\mathbf q\). It becomes equal to the first, so with principal values understood

\[
\Pi=\frac{4}{4\pi^2}\,\frac{2m}{\hbar^2}\int_0^{k_F}\!k\,dk\int_0^{2\pi}\!\frac{d\varphi}{q^2+2kq\cos\varphi}.
\]

The substitution \(t=\tan(\varphi/2)\) turns the angular integral into \(\int_{-\infty}^{\infty}2\,dt/[(q^2+2kq)+(q^2-2kq)t^2]\). For \(2k<q\) this is \(2\pi/(q\sqrt{q^2-4k^2})\). For \(2k>q\) the antiderivative is proportional to \(\ln|(c+t)/(c-t)|\), where \(\pm c\) are the poles; it vanishes at both infinities, and the symmetric cuts around each pole cancel, so the principal value is zero. Therefore, if \(q\le2k_F\),

\[
\int_0^{q/2}\!\frac{2\pi k\,dk}{q\sqrt{q^2-4k^2}}=\frac{2\pi}{q}\cdot\frac q4=\frac{\pi}{2},
\qquad \Pi=\frac{m}{\pi\hbar^2}.
\]

This is the density of states, independent of \(q\). Elastic scattering on the Fermi circle changes the wave vector by at most \(2k_F\), so every event sees the same

\[
q_s=\frac{me^2}{2\pi\varepsilon\hbar^2}.
\]

The meaning of strong screening can now be stated. The factor \(e^{-qd}\) admits wave vectors of order \(1/d\), and \(q\) may be dropped beside \(q_s\) if \(q_sd\gg1\). It is not necessary that \(q_s\) exceed \(k_F\). In this limit

\[
V(q)\to\frac{e^2}{2\varepsilon q_s}e^{-qd}=\frac{\pi\hbar^2}{m}e^{-qd}.
\]

The permittivity has dropped out, because the electrons accumulate until their Fermi energy balances the potential. The dopant's charge number also drops out of the ratio of lifetimes, though not of the separate rates.

In the Born approximation the scattering rate follows from the golden rule. For random dopants the phase factors \(e^{i\mathbf q\cdot\mathbf R_j}\) of different dopants average to zero in the squared matrix element, so their rates add. Spin is conserved, and the total rate out of a state is

\[
\frac1{\tau_q}=\frac{2\pi}{\hbar}N\int\!\frac{d^2k'}{(2\pi)^2}V^2(q)\,\delta(E_{k'}-E_k).
\]

With \(d^2k'=k'dk'd\theta=(m/\hbar^2)dE'd\theta\), the delta function leaves the angular integral. Its halves on either side of \(\theta=0\) are equal, so

\[
\frac1{\tau_q}=\frac{mN}{\pi\hbar^3}\int_0^\pi V^2d\theta
=\frac{\pi\hbar N}{m}\int_0^\pi e^{-2qd}d\theta,\qquad q=2k_F\sin\frac\theta2 .
\]

The current relaxes more slowly. Let \(W(\theta)\) be the rate of scattering per unit angle, and let a force \(F\) act along \(x\). Write the change of occupation as \((-\partial f_0/\partial E)\,g(\varphi)\), where \(f_0\) is the equilibrium occupation and \(\varphi\) the direction of motion. For elastic scattering the exclusion factors cancel between gain and loss, and the linearised Boltzmann equation becomes

\[
Fv_F\cos\varphi=\int_{-\pi}^{\pi}W(\theta)\,[g(\varphi)-g(\varphi+\theta)]\,d\theta ,
\]

with \(v_F=\hbar k_F/m\). Try \(g=G\cos\varphi\). Since \(\cos(\varphi+\theta)=\cos\varphi\cos\theta-\sin\varphi\sin\theta\) and \(W\) is even, the sine term integrates to zero. What remains is \(G=Fv_F\tau_t\), with

\[
\frac1{\tau_t}=\int_{-\pi}^{\pi}W(\theta)(1-\cos\theta)\,d\theta
=\frac{\pi\hbar N}{m}\int_0^\pi e^{-2qd}(1-\cos\theta)\,d\theta .
\]

This solution is the Fermi circle displaced by \(F\tau_t/\hbar\). The drift velocity is \(F\tau_t/m\), which confirms \(\mu=e\tau_t/m\).

Both integrals simplify with \(u=2\sin(\theta/2)\) and \(a=2k_Fd\). Then \(q=k_Fu\), \(2qd=au\) and \(1-\cos\theta=2\sin^2(\theta/2)=u^2/2\). Also \(du=\cos(\theta/2)d\theta=\sqrt{1-u^2/4}\,d\theta\). Hence

\[
J_q=\int_0^2\frac{e^{-au}du}{\sqrt{1-u^2/4}},\qquad
J_t=\int_0^2\frac{u^2}{2}\frac{e^{-au}du}{\sqrt{1-u^2/4}} .
\]

For \(a\gg1\) the exponential confines \(u\) to values of order \(1/a\). The reciprocal of the root may be expanded as \(1+u^2/8+\dots\) and the upper limit moved to infinity, at the cost of terms of order \(e^{-2a}\) up to powers of \(a\). With \(\int_0^\infty u^ne^{-au}du=n!/a^{n+1}\),

\[
J_q=\frac1a+\frac1{4a^3}+\dots,\qquad
J_t=\frac1{a^3}+\frac{3}{2a^5}+\dots .
\]

The leading terms give the two lifetimes,

\[
\frac1{\tau_q}=\frac{\pi\hbar N}{2mk_Fd},\qquad
\frac1{\tau_t}=\frac{\pi\hbar N}{8m(k_Fd)^3},
\]

and their quotient is \(\tau_t/\tau_q=J_q/J_t=a^2=(2k_Fd)^2\). The dopant density cancels. Keeping the next terms,

\[
\frac{\tau_t}{\tau_q}=a^2\left(1+\frac1{4a^2}-\frac3{2a^2}+\dots\right)=a^2-\frac54+O(a^{-2}).
\]

Direct quadrature at \(a=40\) gives a difference from \(a^2\) of \(-1.254\). As a test of the Boltzmann step, the equation was also solved on 1200 equally spaced directions for \(a=30\), without assuming a cosine; the ratio came out as 900.6, against 898.75 from the expansion. The excess of 0.2 per cent is a mesh error in the quantum rate: a sum with angular step \(h\) over the cusp of \(e^{-a|\theta|}\) exceeds the integral by the fraction \((ah)^2/12\).

How large must \(k_Fd\) be? With screening kept strong, the ratio divided by \(a^2\) is 0.987 at \(k_Fd=5\), 0.897 at 2 and 0.916 at 1. The rise at the end is no sign of recovery. As \(a\to0\) scattering becomes isotropic, both integrals tend to \(\pi\), and the lifetimes become equal. The ratio divided by \(a^2\) must then diverge, whereas for large \(a\) it approaches one from below, so it has a minimum between.

The square has a simple meaning. In one collision the mean of \(1-\cos\theta\) is \(J_t/J_q\approx1/a^2\). If successive deflections are independent and equally likely to either side, the mean cosine of the total deflection after \(M\) collisions is the product of the single means, \((1-1/a^2)^M\approx e^{-M/a^2}\). About \(a^2\) collisions are therefore needed to destroy the forward momentum. One power of \(a^{-1}\) in the rates counts the narrow range of angles; the transport rate has two more because each deflection costs so little momentum.

Finite screening changes the ratio at first order in \(1/(q_sd)\). In the example below this correction far exceeds the one from large angles. Put \(x=2qd\) and \(\epsilon=1/(2q_sd)\), so that \(q/q_s=\epsilon x\). The squared potential acquires the factor \((1+\epsilon x)^{-2}=1-2\epsilon x+3\epsilon^2x^2+\dots\). To leading order in small angles the integrals are multiplied by

\[
\int_0^\infty\!e^{-x}(1-2\epsilon x+3\epsilon^2x^2)\,dx=1-2\epsilon+6\epsilon^2,
\]

\[
\frac12\int_0^\infty\!x^2e^{-x}(1-2\epsilon x+3\epsilon^2x^2)\,dx=1-6\epsilon+36\epsilon^2 .
\]

The reciprocal of the second is \(1+6\epsilon+(36-36)\epsilon^2\). Multiplying by the first gives \(1+4\epsilon-6\epsilon^2\), that is,

\[
\frac{\tau_t}{\tau_q}\simeq(2k_Fd)^2\left[1+\frac{2}{q_sd}-\frac{3}{2(q_sd)^2}\right].
\]

The ratio rises because the factor \(q_s/(q+q_s)\) weakens the larger wave vectors, which are the ones that relax momentum.

In the opposite limit, \(q_sd\ll1\) with \(a\gg1\) still, the law fails. The extra factor is now \(\delta^2/(x+\delta)^2\) with \(\delta=2q_sd\). Apart from the common \(\delta^2\), the quantum integral is \(\int_0^\infty e^{-x}(x+\delta)^{-2}dx\approx1/\delta\), dominated by very small angles. The transport integral is \(\frac12\int_0^\infty e^{-x}dx=\frac12\). Thus

\[
\frac{\tau_t}{\tau_q}\to a^2\,\frac{2}{\delta}=\frac{(2k_Fd)^2}{q_sd}.
\]

A spacer wide compared with \(1/k_F\) is therefore not sufficient for the square law; it must also be wide compared with \(1/q_s\).

Take now a GaAs/AlGaAs heterostructure at 1 K, with rough typical parameters: electron density \(n=3\times10^{11}\ \mathrm{cm^{-2}}\), the same density of ionised dopants, spacer \(d=40\) nm, mass \(0.067\) of the free-electron mass, and relative permittivity 12.9. In nanometres \(n=0.003\ \mathrm{nm^{-2}}\), so

\[
k_F=\sqrt{2\pi n}=\sqrt{0.01885}\ \mathrm{nm^{-1}}=0.1373\ \mathrm{nm^{-1}},
\]

and \(k_Fd=5.49\). The limiting law gives

\[
\frac{\tau_t}{\tau_q}=(2\times5.492)^2=120.6 .
\]

The separate lifetimes are 81.4 ps and 0.674 ps. The mobility follows from \(\tau_t\):

\[
\mu=\frac{8e(k_Fd)^3}{\pi\hbar N}=2.14\times10^6\ \mathrm{cm^2/Vs}.
\]

In the same limit of strong screening, the root-mean-square deflection in one collision is 7.5 degrees.

The screening wave vector is \(0.196\ \mathrm{nm^{-1}}\). It is smaller than \(2k_F\), yet \(q_sd=7.85\), so screening is fairly strong in the sense that matters here. The series gives a correction factor of

\[
1+\frac{2}{7.852}-\frac{1.5}{7.852^2}=1.23 .
\]

Integration over all angles with finite \(q_s\) gives \(\tau_t=112\) ps, \(\tau_q=0.755\) ps, a ratio of 148 and a mobility of \(2.9\times10^6\ \mathrm{cm^2/Vs}\). Refining the angular mesh from 20 to 40 points moves the ratio by less than \(10^{-8}\), so numerical error plays no part. The limiting law is thus about 18 per cent below the full result of the same model. If the transport lifetime were used for the level broadening, the broadening would be too small by a factor of about 150. This applies while the levels overlap, \(\omega_c\tau_q\lesssim1\) with \(\omega_c=eB/m\), which here means fields below about 0.5 T; the width of well-separated levels is no longer \(\hbar/\tau_q\). Had \(q_sd\) been 0.1 at the same \(k_Fd\), the ratio would have been 12.9 times \(a^2\); the weak-screening limit gives 10 times, its own corrections being still appreciable there.

The Born approximation must also be checked. The strongly screened potential of one dopant, directly beneath it, is

\[
V(r=0)=\frac{\pi\hbar^2}{m}\int_0^\infty\!\frac{q\,dq}{2\pi}e^{-qd}=\frac{\hbar^2}{2md^2}.
\]

An electron crossing a length \(d\) at speed \(v_F\) acquires a phase of about \(V(0)d/(\hbar v_F)=1/(2k_Fd)\), here 0.09. A wide spacer thus makes each dopant a weak scatterer. For the whole sheet, the mean square potential is

\[
U^2=N\left(\frac{\pi\hbar^2}{m}\right)^2\int_0^\infty\!\frac{q\,dq}{2\pi}e^{-2qd}
=\left(\frac{\pi\hbar^2}{m}\right)^2\frac{N}{8\pi d^2}.
\]

Since \(E_F=\pi\hbar^2n/m\) and \(k_F^2=2\pi n\), this means \(U/E_F=\sqrt{N/n}/(2k_Fd)\), again 0.09 for \(N=n\), which supports linear screening. The phase over a length \(d\), however, is \(Ud/(\hbar v_F)=\sqrt{N/n}/4=0.25\), whatever the spacer. Equivalently, the distance travelled between collisions is

\[
v_F\tau_q=\frac{\hbar k_F}{m}\,\frac{2mk_Fd}{\pi\hbar N}=\frac{4n}{N}d .
\]

This is four spacer lengths here, while the potential stays correlated over about \(2d\). Treating collisions as separate events is thus only a rough approximation for \(\tau_q\), and it fails when randomly placed dopants greatly outnumber the electrons. Widening the spacer does not cure this.

A low-temperature mobility of a few million \(\mathrm{cm^2/Vs}\) is ordinary for good heterostructures of this kind, so the example lies in a realistic regime. Its ratio, however, rests on assumptions that real devices break. The electron layer has a thickness: with the variational density \(\tfrac12b^3z^2e^{-bz}\), where \(z\) is the depth from the interface and \(b\) minimises the energy per electron, the mean depth is 12 nm. If the 40 nm are measured to the interface, the ratio rises from 148 to 190. This is only a rough estimate. It places all electrons in the lowest subband, but at this density the second subband stays empty only if there is enough depletion charge, which the estimate omits. That charge also presses the electrons closer to the interface and so makes the effect of thickness smaller. Penetration into the barrier, which the variational density forbids, acts the same way: a self-consistent layer with a barrier of 250 meV gives a ratio of 180 without depletion charge and 176 with \(5\times10^{10}\ \mathrm{cm^{-2}}\). Charged background impurities act the other way. An assumed \(10^{14}\ \mathrm{cm^{-3}}\) within 500 nm on each side, in the thin-layer model, adds 22 per cent to the transport rate but 1.5 per cent to the quantum rate, and the ratio falls from 148 to 123. Its closeness to 120.6 is an accident of the chosen density. The quantum share grows slowly with the assumed reach, from 1.0 per cent at 100 nm to 2.2 per cent at 5000 nm. With the variational thickness included, the same background adds 41 per cent to the transport rate, and the ratio falls from 190 to 137. The few impurities near the electrons scatter through large angles, which costs the mobility far more than it costs the quantum lifetime.

Short-range correlation among the dopants affects the lifetimes more than their ratio. If no two dopants may lie closer than 5.6 nm, a first-order estimate in the excluded area lengthens \(\tau_t\) by a factor of about 1.4, while the ratio stays at 148. At the small wave vectors that pass the spacer, such short-range order reduces both rates almost equally. Order extending over distances comparable with \(d\) would not cancel in this way. It can arise when only part of the donors is ionised and the charges arrange themselves to lower their energy. It suppresses the smallest wave vectors most, and so lowers the ratio. If it multiplies \(V^2\) by a factor proportional to \(q\), the leading terms become \(J_q\propto1/a^2\) and \(J_t\propto3/a^4\), and the ratio drops to \(a^2/3\).

Temperature is a minor matter at 1 K, where \(kT/E_F=0.008\). With a rough deformation potential of 8 eV, the classical estimate for acoustic phonons is 4 per cent of the dopant transport rate. It overestimates that mechanism, because 1 K lies well below the 11 K at which phonons of wave vector \(2k_F\) become thermally accessible. Piezoelectric coupling at \(k_F\) corresponds to an energy of similar size, about 10 eV, but its rate was not evaluated. Interface roughness, alloy scattering, exchange corrections to screening and conduction in the doped layer are left out altogether.

At fixed electron and dopant densities, and within the limiting law, doubling the spacer multiplies the mobility by eight, the quantum lifetime by two and their ratio by four. In a real structure a wider spacer also tends to lower the electron density, and with it \(k_F\), so the gains in mobility and in the ratio are smaller. If randomly placed remote dopants limit both lifetimes, dividing the transport lifetime by \((2k_Fd)^2\) gives a rough quantum lifetime. In the example it is too long by a factor of 1.2 for a thin layer, and of about 1.6 by the rough estimate for a layer of finite thickness. If background impurities dominate the transport rate, or if the dopant charges are strongly correlated over distances of order \(d\), the same division gives a quantum lifetime that is too short. The numerical output that follows lists the main values used here.

## Computed results

```
TESTS
Poisson, numerical / formula: 1.00000
response at q = k_F, relative: 0.9984
response at q = 3 k_F, relative: 0.2547
state sum / law, quantum rate: 0.9963
state sum / law, transport rate: 1.0100
Boltzmann ratio at a = 30: 900.6
ratio minus a^2 at a = 40: -1.2538
ratio / a^2, strong screening, k_F d = 1: 0.9157
ratio / a^2, strong screening, k_F d = 2: 0.8968
ratio / a^2, strong screening, k_F d = 5: 0.9868
ratio / a^2, strong screening, k_F d = 10: 0.9968
EXAMPLE
electron density: 3e+11 cm^-2
dopant density: 3e+11 cm^-2
spacer d: 40 nm
mass / electron mass: 0.067
relative permittivity: 12.9
temperature: 1 K
k_F: 0.1373 nm^-1
E_F: 10.72 meV
q_s: 0.1963 nm^-1
k_F d: 5.492
q_s d: 7.852
law: quantum lifetime: 0.6745 ps
law: transport lifetime: 81.37 ps
law: mobility: 2.136e+06 cm2/Vs
law: ratio a^2: 120.6
ratio, all angles, strong screening: 119.3
rms angle per collision: 7.45 degrees
finite q_s: quantum lifetime: 0.7547 ps
finite q_s: transport lifetime: 111.6 ps
finite q_s: mobility: 2.929e+06 cm2/Vs
finite q_s: ratio: 147.9
screening factor from series: 1.23
ratio shift, 20 to 40 mesh points: -6.8e-10
ratio / a^2 if q_s d were 0.1: 12.88
NEGLECTED EFFECTS
mean depth of electrons: 12.09 nm
ratio with layer thickness: 190.3
assumed background charges: 1e+14 cm^-3
background reach, each side: 500 nm
background / dopant transport rate: 0.2197
background / dopant quantum rate: 0.01464
ratio with background: 123.0
dopant exclusion radius: 5.642 nm
correlated dopants: tau_t gain: 1.425
correlated dopants: ratio: 147.5
Born phase of one dopant: 0.09105 rad
rms potential / E_F: 0.09105
phase of rms potential over d: 0.25 rad
kT / E_F: 0.008039
Bloch-Grueneisen temperature: 10.91 K
deformation phonon / dopant rate: 0.04275
assumed deformation potential: 8 eV
piezoelectric equivalent at k_F: 10.2 eV
```
